# Quantum capacitance and gate-efficiency loss of a coaxially gated metallic nanotube: a program that tests the result

```python
"""
Result under test: a gapless metallic carbon nanotube, with band speed v and
only its two crossing bands contributing charge, has quantum
capacitance per length C_Q = 8 e^2/(h v). In series with a coaxial oxide,
C_ox = 2 pi eps0 kappa / ln(R_gate/R_tube), the induced charge is lower than
C_ox*V_gate by the fraction  loss = C_ox/(C_ox + C_Q).
The same fraction of the gate voltage shifts the bands against the Fermi level.
Energies are in eV, lengths in nm unless a name says otherwise;
capacitances per length are in F/m (1 F/m = 1e12 aF/um).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

e, h, hbar, eps0 = const.e, const.h, const.hbar, const.epsilon_0
kB_eV = const.k / e

# Inputs of the example
v = 8.0e5                 # m/s
n_tube = 10               # (n,n) armchair tube
a = 0.246                 # graphene lattice constant, nm
t_ox = 5.0                # distance from tube radius to gate, nm
kappa = 3.9               # silica-like
kappa_high = 16.0         # hafnia-like, rough
T = 300.0                 # K
V_gate = 1.0              # V, from neutrality

R = np.sqrt(3) * a * n_tube / (2 * np.pi)
R_gate = R + t_ox
hbar_v = hbar * v / e * 1e9                 # eV nm
hopping = 2 * hbar_v / (np.sqrt(3) * a)     # eV


def quantum_cap(speed):
    return 8 * e**2 / (h * speed)


def coax_cap(kap, gap=0.0):
    """Coaxial capacitance with a vacuum gap next to the tube."""
    layers = np.log((R + gap) / R) + np.log(R_gate / (R + gap)) / kap
    return 2 * np.pi * eps0 / layers


def loss_fraction(c_ox, c_q):
    return c_ox / (c_ox + c_q)


# Tight-binding tube: ring of 4n atoms, with bonds alternately along the
# circumference and in pairs slanted by +-a/2 along the axis.
def tube_levels(k):
    k = np.atleast_1d(k)
    size = 4 * n_tube
    ham = np.zeros((k.size, size, size))
    for j in range(size):
        nxt = (j + 1) % size
        bond = -hopping if j % 2 == 0 else -2 * hopping * np.cos(k * a / 2)
        ham[:, j, nxt] = bond
        ham[:, nxt, j] = bond
    return np.linalg.eigvalsh(ham)


n_k = 2000
k_grid = (np.arange(n_k) + 0.5) / n_k * 2 * np.pi / a - np.pi / a
levels = tube_levels(k_grid)
half = 2 * n_tube                           # index of lowest positive level


def tube_charge(mu, temp):
    """Magnitude of charge per length (C/m) at Fermi level mu, two spins."""
    kt = kB_eV * temp
    extra = expit((mu - levels) / kt) - expit(-levels / kt)
    return 2 * e * extra.sum() / n_k / (a * 1e-9)


def numeric_quantum_cap(mu, temp, step=1e-3):
    return (tube_charge(mu + step, temp)
            - tube_charge(mu - step, temp)) / (2 * step)


# Test: speed of the lattice bands at the crossing
dk = 0.01
k_cross = 2 * np.pi / (3 * a)
near = tube_levels(np.array([k_cross - dk, k_cross + dk]))[:, half]
v_lattice = near.mean() / dk * 1e-9 * e / hbar
assert abs(v_lattice / v - 1) < 1e-3

# Test: quantum capacitance from counted, thermally filled lattice states
C_Q = quantum_cap(v)
C_Q_300 = numeric_quantum_cap(0.0, 300.0)
C_Q_77 = numeric_quantum_cap(0.0, 77.0)
assert abs(C_Q_300 / C_Q - 1) < 5e-4        # weak lattice band curvature
assert abs(C_Q_77 / C_Q - 1) < 5e-4


# Radial Poisson equation by finite differences, 1 V across the dielectric
def poisson_cap(kap, gap=0.0, cells=4000):
    r = np.linspace(R, R_gate, cells + 1)
    mid = (r[1:] + r[:-1]) / 2
    step = r[1] - r[0]
    perm = np.where(mid < R + gap, 1.0, kap)
    link = 2 * np.pi * eps0 * perm * mid / step
    band = np.zeros((3, cells - 1))
    band[1] = link[:-1] + link[1:]
    band[0, 1:] = -link[1:-1]
    band[2, :-1] = -link[1:-1]
    rhs = np.zeros(cells - 1)
    rhs[0] = link[0]
    pot = np.concatenate(([1.0], solve_banded((1, 1), band, rhs), [0.0]))
    drop = pot[:-1] - pot[1:]
    cap = np.sum(link * drop**2)            # twice the energy at 1 V
    return cap, drop[0] / step              # F/m, V/nm


C_ox = coax_cap(kappa)
C_ox_num, field_per_volt = poisson_cap(kappa)
assert abs(C_ox_num / C_ox - 1) < 1e-5
for kap_test in (kappa, kappa_high):
    for gap_test in (0.15, 0.30):
        numeric = poisson_cap(kap_test, gap_test)[0]
        assert abs(numeric / coax_cap(kap_test, gap_test) - 1) < 1e-5


# Nonlinear balance: gate voltage = band filling + drop in the oxide
def self_consistent(volt, c_ox):
    mu = brentq(lambda m: m + tube_charge(m, T) / c_ox - volt, 0, volt,
                xtol=1e-13)
    return mu, tube_charge(mu, T)


C_series = C_ox * C_Q / (C_ox + C_Q)
loss = loss_fraction(C_ox, C_Q)
for kap_test in (kappa, kappa_high):
    cap_num = poisson_cap(kap_test)[0]
    mu_small, q_small = self_consistent(0.02, cap_num)
    predicted = loss_fraction(coax_cap(kap_test), C_Q)
    assert abs((1 - q_small / (cap_num * 0.02)) / predicted - 1) < 1e-3
    assert abs(mu_small / 0.02 / predicted - 1) < 1e-3

mu_V, charge_V = self_consistent(V_gate, C_ox_num)
loss_V = 1 - charge_V / (C_ox_num * V_gate)
assert abs(loss_V / loss - 1) < 0.01        # includes real band curvature

# Surface field in the oxide and limits on the gate voltage
line_charge = C_series * V_gate
field = line_charge / (2 * np.pi * eps0 * kappa * R * 1e-9)      # V/m
field_num = field_per_volt * 1e9 * (V_gate - mu_V)
assert abs(field_num / field - 1) < 5e-3    # half-cell offset and curvature
field_MV_cm = field * 1e-8
breakdown = 10.0                            # MV/cm, rough
V_break = breakdown / field_MV_cm * V_gate
subband = levels[:, half + 1].min()
assert abs(subband / (hbar_v / R) - 1) < 0.03   # linear estimate of the edge
V_subband = subband / loss

# Direct tunnelling from the Fermi level to the gate (order of magnitude)
barrier, mass_ratio, attempt = 3.8, 0.4, 1e15   # eV, -, 1/s; all rough
band_shift = loss * V_gate


def decay(r):
    top = (barrier - band_shift
           - (V_gate - band_shift) * np.log(r / R) / np.log(R_gate / R))
    return np.sqrt(2 * mass_ratio * const.m_e * top * e) / hbar * 1e-9


wkb = 2 * quad(decay, R, R_gate)[0]
leak_A_um = line_charge * attempt * np.exp(-wkb) * 1e-6


# Small gap of a metallic tube that is not armchair: ratio to ungapped C_Q
def gapped_ratio(gap_eV, temp):
    kt = kB_eV * temp

    def weight(x):
        energy = np.hypot(x, gap_eV / 2)
        return 2 / (4 * kt * np.cosh(energy / (2 * kt))**2)
    return quad(weight, 0, 40 * kt)[0]


assert abs(gapped_ratio(0.0, T) - 1) < 1e-8
gap_curv = 0.020                            # eV, rough
spacing_meV = h * v / (2 * 1e-6) / e * 1e3  # tube 1 um long
AF = 1e12                                   # F/m to aF/um

print(f"band speed v = {v:.1e} m/s")
print(f"tube indices = ({n_tube},{n_tube}), lattice constant = {a} nm")
print(f"tube radius R = {R:.3f} nm")
print(f"oxide thickness = {t_ox:.1f} nm, gate radius = {R_gate:.3f} nm")
print(f"relative permittivity = {kappa}")
print(f"temperature = {T:.0f} K, kT = {kB_eV*T*1e3:.2f} meV")
print(f"gate voltage = {V_gate:.1f} V")
print(f"hbar v = {hbar_v:.4f} eV nm, hopping = {hopping:.3f} eV")
print(f"e^2/h = {e**2/h:.4e} S")
print(f"density of states 8/(hv) = {C_Q/e*1e-9:.3f} 1/(eV nm)")
print(f"C_Q formula = {C_Q:.4e} F/m = {C_Q*AF:.1f} aF/um")
print(f"C_Q lattice, 300 K = {C_Q_300*AF:.2f} aF/um")
print(f"C_Q lattice, 77 K = {C_Q_77*AF:.2f} aF/um")
print(f"ln(R_gate/R) = {np.log(R_gate/R):.4f}")
print(f"C_ox formula = {C_ox*AF:.2f} aF/um")
print(f"C_ox Poisson = {C_ox_num*AF:.2f} aF/um")
print(f"series C = {C_series*AF:.2f} aF/um")
print(f"charge efficiency C/C_ox = {100*(1-loss):.2f} %")
print(f"gate-efficiency loss = {100*loss:.2f} %")
print(f"band shift at gate voltage, formula = {band_shift:.4f} eV")
print(f"band shift at gate voltage, lattice = {mu_V:.4f} eV")
print(f"loss at gate voltage, lattice = {100*loss_V:.2f} %")
print(f"line charge = {line_charge/e*1e-9:.3f} electrons/nm")
for label, kap in (("silica-like", kappa), ("hafnia-like", kappa_high)):
    for gap in (0.0, 0.15, 0.30):
        cap = coax_cap(kap, gap)
        print(f"{label} k={kap}, vacuum gap {gap:.2f} nm: "
              f"C_ox = {cap*AF:.1f} aF/um, "
              f"loss = {100*loss_fraction(cap, C_Q):.1f} %")
print(f"loss with v 10 % larger = "
      f"{100*loss_fraction(C_ox, quantum_cap(1.1*v)):.2f} %")
print(f"next subband edge, lattice = {subband:.3f} eV")
print(f"next subband edge, hbar v/R = {hbar_v/R:.3f} eV")
print(f"gate voltage to reach that edge at constant C_Q (underestimate) = {V_subband:.2f} V")
print(f"oxide field at tube = {field_MV_cm:.2f} MV/cm")
print(f"rough breakdown field = {breakdown:.0f} MV/cm")
print(f"gate voltage at that field = {V_break:.2f} V")
print(f"tunnel barrier = {barrier} eV, mass = {mass_ratio} m_e (rough)")
print(f"assumed attempt rate = {attempt:.0e} 1/s")
print(f"tunnelling exponent = {wkb:.1f}")
print(f"tunnelling leakage estimate = {leak_A_um:.0e} A/um")
print(f"assumed curvature gap = {gap_curv*1e3:.0f} meV")
for temp in (300.0, 77.0):
    print(f"C_Q ratio at neutrality with this gap, {temp:.0f} K = "
          f"{gapped_ratio(gap_curv, temp):.3f}")
print(f"level spacing within each crossing band of a 1 um tube = {spacing_meV:.2f} meV")
print("tests ok")
```

It prints:

```
band speed v = 8.0e+05 m/s
tube indices = (10,10), lattice constant = 0.246 nm
tube radius R = 0.678 nm
oxide thickness = 5.0 nm, gate radius = 5.678 nm
relative permittivity = 3.9
temperature = 300 K, kT = 25.85 meV
gate voltage = 1.0 V
hbar v = 0.5266 eV nm, hopping = 2.472 eV
e^2/h = 3.8740e-05 S
density of states 8/(hv) = 2.418 1/(eV nm)
C_Q formula = 3.8740e-10 F/m = 387.4 aF/um
C_Q lattice, 300 K = 387.45 aF/um
C_Q lattice, 77 K = 387.41 aF/um
ln(R_gate/R) = 2.1250
C_ox formula = 102.10 aF/um
C_ox Poisson = 102.10 aF/um
series C = 80.80 aF/um
charge efficiency C/C_ox = 79.14 %
gate-efficiency loss = 20.86 %
band shift at gate voltage, formula = 0.2086 eV
band shift at gate voltage, lattice = 0.2084 eV
loss at gate voltage, lattice = 20.84 %
line charge = 0.504 electrons/nm
silica-like k=3.9, vacuum gap 0.00 nm: C_ox = 102.1 aF/um, loss = 20.9 %
silica-like k=3.9, vacuum gap 0.15 nm: C_ox = 80.2 aF/um, loss = 17.2 %
silica-like k=3.9, vacuum gap 0.30 nm: C_ox = 68.1 aF/um, loss = 14.9 %
hafnia-like k=16.0, vacuum gap 0.00 nm: C_ox = 418.9 aF/um, loss = 52.0 %
hafnia-like k=16.0, vacuum gap 0.15 nm: C_ox = 173.8 aF/um, loss = 31.0 %
hafnia-like k=16.0, vacuum gap 0.30 nm: C_ox = 116.8 aF/um, loss = 23.2 %
loss with v 10 % larger = 22.47 %
next subband edge, lattice = 0.764 eV
next subband edge, hbar v/R = 0.776 eV
gate voltage to reach that edge at constant C_Q (underestimate) = 3.66 V
oxide field at tube = 5.49 MV/cm
rough breakdown field = 10 MV/cm
gate voltage at that field = 1.82 V
tunnel barrier = 3.8 eV, mass = 0.4 m_e (rough)
assumed attempt rate = 1e+15 1/s
tunnelling exponent = 56.7
tunnelling leakage estimate = 2e-26 A/um
assumed curvature gap = 20 meV
C_Q ratio at neutrality with this gap, 300 K = 0.969
C_Q ratio at neutrality with this gap, 77 K = 0.640
level spacing within each crossing band of a 1 um tube = 1.65 meV
tests ok
```
